# Why vanadium makes both n-type and p-type 4H-SiC semi-insulating: verification in Python

```python
"""Vanadium compensation of 4H-SiC: test of the Fermi level set by neutrality.

Result under test: with r = (N_D - N_A)/N_V and |r| < 1, the Fermi level is
  r > 0:  E_F = E_A + kT ln[(g0/g-) r/(1-r)]        (acceptor level at work)
  r < 0:  E_F = E_D + kT ln[(g+/g0) (1-|r|)/|r|]    (donor level at work)
and the crystal is semi-insulating for both signs of the net doping.
N_D, N_A: shallow donors and acceptors; N_V: vanadium (all in cm^-3).
E_A: level V0/V-; E_D: level V+/V0; g+, g0, g-: degeneracies of V+, V0, V-.
Energies are in eV from the conduction edge; the valence edge is at -GAP.
Material parameters are rough typical values; the gap and the level depths are
held fixed with temperature, though gap narrowing can lower the hot resistivity
and the limit temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

Q = const.e
KB = const.k / const.e                 # eV/K
GAP = 3.23
E_A, E_D = -0.90, -1.60
G_PLUS, G_ZERO, G_MINUS = 1.0, 4.0, 3.0
DEGENERACIES = (G_PLUS, G_ZERO, G_MINUS)
SHALLOW_DONOR, SHALLOW_ACCEPTOR = -0.08, -GAP + 0.20
MASS_E, VALLEYS, MASS_H = 0.39, 3, 1.0
MOB_E, MOB_H = 800.0, 100.0            # cm2/Vs
EPS_R = 9.7
N_V, MAJOR, MINOR = 1e17, 5e16, 1e16
T_ROOM, T_HOT = 300.0, 600.0
RHO_LIMIT = 1e5                        # ohm cm


def band_density(mass, valleys, temp):
    """Effective density of states in cm^-3."""
    inv_area = 2*np.pi*mass*const.m_e*const.k*temp / const.h**2
    return 2*valleys*inv_area**1.5*1e-6


def carriers(level, temp):
    kt = KB*temp
    n = band_density(MASS_E, VALLEYS, temp)*np.exp(level/kt)
    p = band_density(MASS_H, 1, temp)*np.exp((-GAP - level)/kt)
    return n, p


def fractions(level, temp, g=DEGENERACIES, e_acc=E_A):
    """Fractions of V+, V0, V-; a zero degeneracy removes that state."""
    kt = KB*temp
    w = np.array([g[0]*np.exp((E_D - level)/kt), g[1],
                  g[2]*np.exp((level - e_acc)/kt)])
    return w / w.sum()


def net_charge(level, nd, na, nv, temp, g=DEGENERACIES, e_acc=E_A):
    kt = KB*temp
    n, p = carriers(level, temp)
    nd_plus = nd/(1 + 2*np.exp((level - SHALLOW_DONOR)/kt))
    na_minus = na/(1 + 4*np.exp((SHALLOW_ACCEPTOR - level)/kt))
    f = fractions(level, temp, g, e_acc)
    return (nd_plus - na_minus) + nv*(f[0] - f[2]) + p - n


def fermi(nd, na, nv=N_V, temp=T_ROOM, g=DEGENERACIES, e_acc=E_A):
    return brentq(net_charge, -GAP, 0.0,
                  args=(nd, na, nv, temp, g, e_acc), xtol=1e-14)


def resistivity(level, temp=T_ROOM, mobility_factor=1.0):
    n, p = carriers(level, temp)
    return 1/(Q*mobility_factor*(n*MOB_E + p*MOB_H))


def closed_level(r, temp):
    """Positive root of the quadratic for exp(E_F/kT), free carriers dropped."""
    kt = KB*temp
    a = G_MINUS*np.exp(-E_A/kt)
    b = G_PLUS*np.exp(E_D/kt)
    s = np.sqrt((r*G_ZERO)**2 + 4*a*b*(1 - r*r))
    if r >= 0:
        y = (r*G_ZERO + s)/(2*a*(1 - r))
    else:                              # same root, free of cancellation
        y = 2*b*(1 + r)/(s - r*G_ZERO)
    return kt*np.log(y)


def limiting_level(r, temp):
    kt = KB*temp
    if r > 0:
        return E_A + kt*np.log(G_ZERO/G_MINUS*r/(1 - r))
    return E_D + kt*np.log(G_PLUS/G_ZERO*(1 + r)/(-r))


def counted_level(centres, extra, temp):
    """Chemical potential from counting arrangements at fixed electron number."""
    kt = KB*temp

    def log_z(m):
        plus = np.arange(max(0, -m), (centres - m)//2 + 1)
        minus = plus + m
        zero = centres - plus - minus
        return logsumexp(
            gammaln(centres + 1) - gammaln(plus + 1) - gammaln(minus + 1)
            - gammaln(zero + 1) + plus*(np.log(G_PLUS) + E_D/kt)
            + minus*(np.log(G_MINUS) - E_A/kt) + zero*np.log(G_ZERO))
    return -kt*(log_z(extra + 1) - log_z(extra))


# --- closed formula against counting at fixed electron number
CENTRES = 40000
count_errors = []
for extra, temp in ((16000, 300.0), (-16000, 300.0), (800, 1500.0),
                    (-800, 1500.0)):
    counted = counted_level(CENTRES, extra, temp)
    formula = closed_level((extra + 0.5)/CENTRES, temp)
    count_errors.append(abs(counted - formula)/(KB*temp))
# finite number of centres leaves an error of order 1/(charged centres)
assert max(count_errors) < 2e-3

# --- complete neutrality against closed and limiting formulas
kt = KB*T_ROOM
r_n = (MAJOR - MINOR)/N_V
ef_n, ef_p = fermi(MAJOR, MINOR), fermi(MINOR, MAJOR)
ef_0 = fermi(MINOR, MINOR)
for root, r in ((ef_n, r_n), (ef_p, -r_n)):
    assert abs(root - closed_level(r, T_ROOM)) < 1e-6
    assert abs(root - limiting_level(r, T_ROOM)) < 1e-6
assert abs(ef_0 - ((E_A + E_D)/2 + kt/2*np.log(G_PLUS/G_MINUS))) < 1e-5

# --- one root only, and slope of the charge equals -variance/kT
grid = np.linspace(-GAP, 0, 4001)
for nd, na in ((MAJOR, MINOR), (MINOR, MAJOR)):
    signs = np.sign([net_charge(x, nd, na, N_V, T_ROOM) for x in grid])
    assert np.count_nonzero(np.diff(signs)) == 1


def mean_charge(level):
    f = fractions(level, T_ROOM)
    return f[0] - f[2]


step = 1e-5
frac_n, frac_p = fractions(ef_n, T_ROOM), fractions(ef_p, T_ROOM)
for level, f in ((ef_n, frac_n), (ef_p, frac_p)):
    slope = (mean_charge(level + step) - mean_charge(level - step))/(2*step)
    variance = f[0] + f[2] - (f[0] - f[2])**2
    assert abs(-kt*slope/variance - 1) < 1e-5

# --- each level does one job
no_acceptor = (G_PLUS, G_ZERO, 0.0)
no_donor = (0.0, G_ZERO, G_MINUS)
ef_n_fail = fermi(MAJOR, MINOR, g=no_acceptor)
ef_p_fail = fermi(MINOR, MAJOR, g=no_donor)
ef_n_bare, ef_p_bare = fermi(MAJOR, MINOR, nv=0), fermi(MINOR, MAJOR, nv=0)
assert abs(ef_n_fail - ef_n_bare) < 1e-6
assert abs(ef_p_fail - ef_p_bare) < 1e-6
assert abs(fermi(MAJOR, MINOR, g=no_donor) - ef_n) < 1e-6
assert abs(fermi(MINOR, MAJOR, g=no_acceptor) - ef_p) < 1e-6
rho_n, rho_p = resistivity(ef_n), resistivity(ef_p)
assert min(rho_n, rho_p) > RHO_LIMIT
assert max(resistivity(ef_n_fail), resistivity(ef_p_fail)) < RHO_LIMIT

# --- Boltzmann carrier density against quadrature over the band


def electrons_by_quadrature(level, temp):
    eta = level/(KB*temp)
    integral = quad(lambda u: 2*u*u/(1 + np.exp(u*u - eta)), 0, 8,
                    epsabs=0, epsrel=1e-10)[0]
    states = VALLEYS/(2*np.pi**2)*(2*MASS_E*const.m_e/const.hbar**2)**1.5
    return states*(const.k*temp)**1.5*integral*1e-6


boltz_errors = [abs(carriers(x, T_ROOM)[0]/electrons_by_quadrature(x, T_ROOM)
                    - 1) for x in (ef_n, ef_n_bare)]
assert boltz_errors[0] < 1e-6 and boltz_errors[1] < 5e-3

# --- doping sweep through both limits
sweep = []
for r in (-1.01, -0.99, -0.40, 0.0, 0.40, 0.99, 1.01):
    level = fermi(MINOR + max(r, 0)*N_V, MINOR + max(-r, 0)*N_V)
    rho = resistivity(level)
    assert (rho > RHO_LIMIT) == (abs(r) < 1)
    sweep.append((r, level, rho))

# --- temperature of use
hot_n = fermi(MAJOR, MINOR, temp=T_HOT)
hot_p = fermi(MINOR, MAJOR, temp=T_HOT)
hot_minus = fractions(hot_n, T_HOT)[2]
hot_plus = fractions(hot_p, T_HOT)[0]
assert abs(hot_minus - r_n) < 1e-3 and abs(hot_plus - r_n) < 1e-3


def limit_temperature(power):
    def excess(temp):
        level = fermi(MAJOR, MINOR, temp=temp)
        rho = resistivity(level, temp, (temp/T_ROOM)**(-power))
        return np.log(rho/RHO_LIMIT)
    return brentq(excess, 350, 900)


t_limit, t_limit_phonon = limit_temperature(0), limit_temperature(2)

# --- level depth, potential fluctuations, relaxation
rho_shallower = resistivity(fermi(MAJOR, MINOR, e_acc=E_A + 0.1))
rho_deeper = resistivity(fermi(MAJOR, MINOR, e_acc=E_A - 0.1))
eps_cm = EPS_R*const.epsilon_0*1e-2                      # F/cm
var_n = frac_n[0] + frac_n[2] - (frac_n[0] - frac_n[2])**2
screen = np.sqrt(eps_cm*kt/(Q*N_V*var_n))                # cm
charged = MAJOR + MINOR + N_V*(frac_n[0] + frac_n[2])
coulomb = Q/(4*np.pi*eps_cm)                             # eV cm
rms = coulomb*np.sqrt(2*np.pi*charged*screen)
shell_sum = quad(lambda x: 4*np.pi*(np.exp(-x)/x)**2*x*x, 0, 40)[0]
assert abs(coulomb*np.sqrt(charged*screen*shell_sum)/rms - 1) < 1e-6
wafer_volume = np.pi*7.5**2*0.05                         # cm3

n_n, p_n = carriers(ef_n, T_ROOM)
n_p, p_p = carriers(ef_p, T_ROOM)
print(f"temperature {T_ROOM:.0f} K, kT = {kt*1e3:.2f} meV, gap {GAP} eV")
print(f"V acceptor level: {-E_A:.2f} eV below conduction edge")
print(f"V donor level: {-E_D:.2f} eV below conduction edge")
print(f"V donor level: {E_D+GAP:.2f} eV above valence edge")
print(f"shallow donor depth {-SHALLOW_DONOR:.2f} eV, "
      f"shallow acceptor depth {SHALLOW_ACCEPTOR+GAP:.2f} eV")
print(f"degeneracies V+, V0, V-: {G_PLUS:.0f}, {G_ZERO:.0f}, {G_MINUS:.0f}")
print(f"masses: electron {MASS_E} ({VALLEYS} valleys), hole {MASS_H} m_e")
print(f"mobilities: electron {MOB_E:.0f}, hole {MOB_H:.0f} cm2/Vs")
print(f"N_c = {band_density(MASS_E, VALLEYS, T_ROOM):.3e} cm^-3")
print(f"N_v = {band_density(MASS_H, 1, T_ROOM):.3e} cm^-3")
print(f"vanadium {N_V:.1e}, majority dopant {MAJOR:.1e}, "
      f"minority {MINOR:.1e} cm^-3")
print(f"r = +/-{r_n:.2f}; semi-insulating above {RHO_LIMIT:.0e} ohm cm")
for name, ef, f, n, p, rho in (
        ("n-type", ef_n, frac_n, n_n, p_n, rho_n),
        ("p-type", ef_p, frac_p, n_p, p_p, rho_p)):
    print(f"{name}: E_F {-ef:.4f} eV below E_C, {ef+GAP:.4f} eV above E_V")
    print(f"{name}: V+ {f[0]:.3e}, V0 {f[1]:.4f}, V- {f[2]:.3e} (fractions)")
    print(f"{name}: n = {n:.2e}, p = {p:.2e} cm^-3")
    print(f"{name}: equilibrium resistivity {rho:.2e} ohm cm")
print(f"r = 0: E_F {-ef_0:.4f} eV below E_C")
print(f"n-type, acceptor level removed: E_F {-ef_n_fail:.3f} eV below E_C, "
      f"n = {carriers(ef_n_fail, T_ROOM)[0]:.2e} cm^-3, "
      f"{resistivity(ef_n_fail):.2e} ohm cm")
print(f"p-type, donor level removed: E_F {ef_p_fail+GAP:.3f} eV above E_V, "
      f"p = {carriers(ef_p_fail, T_ROOM)[1]:.2e} cm^-3, "
      f"{resistivity(ef_p_fail):.2e} ohm cm")
for r, level, rho in sweep:
    print(f"sweep r = {r:+.2f}: E_F {-level:.3f} eV below E_C, "
          f"{rho:.2e} ohm cm")
print(f"largest counting-test error {max(count_errors):.1e} kT")
print(f"Boltzmann error without vanadium, n-type: {boltz_errors[1]:.1e}")
print(f"{T_HOT:.0f} K n-type: {resistivity(hot_n, T_HOT):.2e} ohm cm, "
      f"V- fraction {hot_minus:.4f} (fixed mobility)")
print(f"{T_HOT:.0f} K p-type: {resistivity(hot_p, T_HOT):.2e} ohm cm, "
      f"V+ fraction {hot_plus:.4f} (fixed mobility)")
print(f"n-type limit temperature, fixed mobility: {t_limit:.0f} K")
print(f"n-type limit temperature, mobility as T^-2: {t_limit_phonon:.0f} K")
print(f"n-type, acceptor 0.1 eV shallower: {rho_shallower:.2e} ohm cm")
print(f"n-type, acceptor 0.1 eV deeper: {rho_deeper:.2e} ohm cm")
print(f"factor in n for 0.1 eV at {T_HOT:.0f} K: "
      f"{np.exp(0.1/(KB*T_HOT)):.1f}")
print(f"relative permittivity {EPS_R}; charged centres {charged:.2e} cm^-3")
print(f"screening length by vanadium, n-type: {screen*1e7:.1f} nm")
print(f"rms potential fluctuation, n-type: {rms*1e3:.1f} meV")
print(f"fluctuation factor in mean n, fixed E_F: {np.exp(rms**2/2/kt**2):.2f}")
print(f"dielectric relaxation time, n-type: {rho_n*eps_cm:.2e} s")
print(f"dielectric relaxation time, p-type: {rho_p*eps_cm:.2e} s")
print(f"mean free carriers in a {wafer_volume:.1f} cm3 wafer, p-type: "
      f"{(n_p+p_p)*wafer_volume:.1e}")
print("finished without a failed check")
```

It prints:

```
temperature 300 K, kT = 25.85 meV, gap 3.23 eV
V acceptor level: 0.90 eV below conduction edge
V donor level: 1.60 eV below conduction edge
V donor level: 1.63 eV above valence edge
shallow donor depth 0.08 eV, shallow acceptor depth 0.20 eV
degeneracies V+, V0, V-: 1, 4, 3
masses: electron 0.39 (3 valleys), hole 1.0 m_e
mobilities: electron 800, hole 100 cm2/Vs
N_c = 1.834e+19 cm^-3
N_v = 2.509e+19 cm^-3
vanadium 1.0e+17, majority dopant 5.0e+16, minority 1.0e+16 cm^-3
r = +/-0.40; semi-insulating above 1e+05 ohm cm
n-type: E_F 0.9030 eV below E_C, 2.3270 eV above E_V
n-type: V+ 2.936e-13, V0 0.6000, V- 4.000e-01 (fractions)
n-type: n = 1.24e+04, p = 2.03e-20 cm^-3
n-type: equilibrium resistivity 6.30e+11 ohm cm
p-type: E_F 1.6254 eV below E_C, 1.6046 eV above E_V
p-type: V+ 4.000e-01, V0 0.6000, V- 2.936e-13 (fractions)
p-type: n = 9.09e-09, p = 2.77e-08 cm^-3
p-type: equilibrium resistivity 6.21e+23 ohm cm
r = 0: E_F 1.2642 eV below E_C
n-type, acceptor level removed: E_F 0.161 eV below E_C, n = 3.60e+16 cm^-3, 2.17e-01 ohm cm
p-type, donor level removed: E_F 0.216 eV above E_V, p = 5.88e+15 cm^-3, 1.06e+01 ohm cm
sweep r = -1.01: E_F 2.872 eV below E_C, 2.57e+03 ohm cm
sweep r = -0.99: E_F 1.755 eV below E_C, 1.52e+22 ohm cm
sweep r = -0.40: E_F 1.625 eV below E_C, 6.21e+23 ohm cm
sweep r = +0.00: E_F 1.264 eV below E_C, 7.35e+17 ohm cm
sweep r = +0.40: E_F 0.903 eV below E_C, 6.30e+11 ohm cm
sweep r = +0.99: E_F 0.774 eV below E_C, 4.24e+09 ohm cm
sweep r = +1.01: E_F 0.260 eV below E_C, 9.88e+00 ohm cm
largest counting-test error 6.2e-05 kT
Boltzmann error without vanadium, n-type: 6.9e-04
600 K n-type: 6.14e+03 ohm cm, V- fraction 0.4000 (fixed mobility)
600 K p-type: 6.56e+09 ohm cm, V+ fraction 0.4000 (fixed mobility)
n-type limit temperature, fixed mobility: 522 K
n-type limit temperature, mobility as T^-2: 554 K
n-type, acceptor 0.1 eV shallower: 1.32e+10 ohm cm
n-type, acceptor 0.1 eV deeper: 3.02e+13 ohm cm
factor in n for 0.1 eV at 600 K: 6.9
relative permittivity 9.7; charged centres 1.00e+17 cm^-3
screening length by vanadium, n-type: 24.0 nm
rms potential fluctuation, n-type: 18.2 meV
fluctuation factor in mean n, fixed E_F: 1.28
dielectric relaxation time, n-type: 5.41e-01 s
dielectric relaxation time, p-type: 5.34e+11 s
mean free carriers in a 8.8 cm3 wafer, p-type: 3.3e-07
finished without a failed check
```
